# Why the original Forouhi-Bloomer formula is not a causal model: test program

```python
"""Forouhi-Bloomer (FB) optical constants: test of causality and symmetry.

Result under test: k = A (E-Eg)^2/(E^2-B E+C) tends to A, not to zero, and is
not odd in E. With its published partner n it is one unpaired pole,
N = n+ik = n_inf + iA + R/(E-p), p = E0-iQ: analytic in the upper half plane
but a complex response in time. Reflecting k to make it odd breaks causality.
Convention exp(-i w t); E = photon energy in eV; lengths in nm.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy import constants as sc

A, B, C, Eg, n_inf = 1.0, 7.0, 14.5, 1.3, 2.0
E0, Q = B / 2, np.sqrt(C - B**2 / 4)
B0 = A / Q * (-B**2 / 2 + Eg * B - Eg**2 + C)
C0 = A / Q * ((Eg**2 + C) * B / 2 - 2 * Eg * C)
pole = E0 - 1j * Q
R = B0 + 1j * A * (B - 2 * Eg)
hbar_c = sc.hbar * sc.c / sc.e * 1e9       # eV nm
hbar_fs = sc.hbar / sc.e * 1e15            # eV fs


def k_fb(E):
    return A * (E - Eg)**2 / (E**2 - B * E + C)


def n_fb(E):
    return n_inf + (B0 * E + C0) / (E**2 - B * E + C)


def N_cut(E):
    """FB index for E > 0, with no absorption below the gap."""
    return n_fb(E) + 1j * (k_fb(E) if E > Eg else 0.0)


S = 1.7                                    # strength of the causal control, eV


def N_control(E):
    """Causal, symmetric control with mirror poles."""
    return 1 - S * (1 / (E - pole) - 1 / (E + np.conj(pole)))


def integrate(f, points):
    return sum(quad(f, a, b, limit=400, epsabs=1e-11, epsrel=1e-9)[0]
               for a, b in zip(points[:-1], points[1:]))


def kk_index(k, E, low, high):
    """n-1 at E from odd k that is nonzero for low < |energy| < high."""
    split = min(high, 30.0)
    total = quad(k, low, split, weight='cauchy', wvar=E, limit=400)[0]
    total += quad(lambda x: k(x) / (x + E), low, split, limit=400)[0]
    if high > split:
        total += integrate(lambda x: k(x) * 2 * x / (x**2 - E**2),
                           np.geomspace(split, high, 25))
    return total / np.pi


# Published n - n_inf is the full-line Hilbert transform of k-A.
for E in (-4.0, 0.5, 2.0, 5.0):
    W = 60.0
    near = quad(lambda x: k_fb(x) - A, E - W, E + W, weight='cauchy',
                wvar=E, limit=400)[0]
    far = quad(lambda u: (k_fb(E + u) - k_fb(E - u)) / u, W, np.inf,
               limit=400)[0]
    assert abs((near + far) / np.pi - (n_fb(E) - n_inf)) < 1e-5

# One decaying complex exponential in time gives the FB pair without n_inf + iA.
for E in (-3.0, 1.0, 4.0):
    def wave(t):
        return -1j * R * np.exp(1j * (E - pole) * t)
    re = quad(lambda t: wave(t).real, 0, 40 / Q, limit=400)[0]
    im = quad(lambda t: wave(t).imag, 0, 40 / Q, limit=400)[0]
    assert abs(re + 1j * im - (n_fb(E) - n_inf + 1j * (k_fb(E) - A))) < 1e-6

# High-energy limit, and failure of oddness of k and evenness of n.
assert abs((k_fb(1e5) - A) * 1e5 - R.imag) < 1e-2
grid = np.linspace(0, 50, 5001)
assert np.min(k_fb(grid) + k_fb(-grid)) > 0
assert abs(n_fb(3.0) - n_fb(-3.0)) > 0.1
peak_E = E0 + Q**2 / (E0 - Eg)
peak_k = A * (1 + (E0 - Eg)**2 / Q**2)
assert abs(np.max(k_fb(grid)) - peak_k) < 1e-4

# Kramers-Kronig code works on the control; for FB it diverges with cutoff.
for E in (1.5, 3.0, 6.0):
    value = 1 + kk_index(lambda x: N_control(x).imag, E, 0.0, 1e5)
    assert abs(value - N_control(E).real) < 1e-5
growth = kk_index(k_fb, 3.0, Eg, 1e5) - kk_index(k_fb, 3.0, Eg, 1e4)
assert abs(growth - 2 * A / np.pi * np.log(10)) < 1e-3


def mismatch(E, E_ref):
    """(n_KK - n_FB) at E minus the same at E_ref, both above the gap."""
    def kernel(x):
        return (E_ref - E) / ((x + E) * (x + E_ref))
    inner = quad(lambda x: k_fb(-x) * kernel(x), -Eg, Eg, limit=400)[0]
    outer = integrate(lambda x: (k_fb(-x) + k_fb(x)) * kernel(x),
                      np.geomspace(Eg, 1e9, 60))
    return (inner + outer) / np.pi


E_ref = 1.5
energies = (1.5, 3.0, 4.5)
base = kk_index(k_fb, E_ref, Eg, 1e6)
n_partner = [n_fb(E_ref) + kk_index(k_fb, E, Eg, 1e6) - base for E in energies]
for E, n_kk in zip(energies, n_partner):
    assert abs(n_kk - n_fb(E) - mismatch(E, E_ref)) < 1e-5
drift = [mismatch(E, E_ref) for E in (1.6, 2.0, 3.0, 5.0, 10.0, 30.0)]
assert np.all(np.diff([0.0] + drift) < 0)
assert abs(mismatch(2e4, 1e4) + 2 * A / np.pi * np.log(2)) < 1e-2


# Oscillator-strength sum rule.
def strength(k, low, high):
    return integrate(lambda x: x * k(x), np.geomspace(low, high, 25))


control_sum = strength(lambda x: N_control(x).imag, 1e-6, 1e6)
assert abs(control_sum / (np.pi * S * E0) - 1) < 1e-4
assert abs(strength(k_fb, Eg, 1e4) / 1e8 - A / 2) < 1e-3
atoms = 5e28                               # rough atomic density, 1/m^3


def plasma_squared(electrons):
    return (sc.hbar**2 * atoms * electrons / (sc.epsilon_0 * sc.m_e))


def spent_energy(electrons):
    target = np.pi / 4 * plasma_squared(electrons)
    return brentq(lambda top: strength(k_fb, Eg, top) - target, 2.0, 500.0)


E_valence, E_all = spent_energy(4), spent_energy(14)
n_limited = [1 + kk_index(k_fb, E, Eg, E_valence) for E in energies]


# Share of the time-integrated impulse response that precedes the impulse.
def early_share(N, depth, top, delay=0.0):
    def f(E):
        H = np.exp(1j * E * N(E) * depth / hbar_c) / (1 - 1j * E * delay)**3
        return H.imag / E
    points = np.concatenate(([1e-9], np.geomspace(Eg, top, 40)))
    return 0.5 - integrate(f, points) / np.pi


depth = 10.0
early = early_share(N_cut, depth, 40 * hbar_c / (A * depth))
early_thin = early_share(N_cut, 0.01, 40 * hbar_c / (A * 0.01))
early_limit = 0.5 - np.arctan(n_inf / A) / np.pi
filter_time = 0.05                         # causal smoothing filter, hbar/eV
early_control = early_share(N_control, depth, 2e4, filter_time)
early_filtered = early_share(N_cut, depth, 2e4, filter_time)
assert abs(early_thin - early_limit) < 2e-3
assert early > 0.01
assert abs(early_control) < 1e-5
assert abs(early_filtered) > 5e-3

# Neglected effect: exponential tail joined smoothly to k above the gap.
E_urbach = 0.05
E_join = brentq(lambda E: 2 / (E - Eg) - (2 * E - B) / (E**2 - B * E + C)
                - 1 / E_urbach, Eg + 0.01, Eg + 0.3)


def tail_excess(x):
    tail = k_fb(E_join) * np.exp((x - E_join) / E_urbach)
    return tail - (k_fb(x) if x > Eg else 0.0)


dn_tail = 2 / np.pi * integrate(
    lambda x: x * tail_excess(x) / (x**2 - 4.0), [0.0, Eg, E_join])

# Neglected effect: rigid red shift of the spectrum on heating.
shift = 0.4e-3 * 50
dn_heat = n_fb(2.0 + shift) - n_fb(2.0)
dk_heat = k_fb(2.0 + shift) - k_fb(2.0)


# Neglected effect: surface oxide in an ellipsometric measurement.
def pseudo_index(N_film, thickness, N_top, E, angle):
    indices = [1.0, N_top, N_film]
    cosines = [np.sqrt(1 - (np.sin(angle) / m)**2 + 0j) for m in indices]
    phase = np.exp(2j * E * thickness * N_top * cosines[1] / hbar_c)
    r = {}
    for pol in 'ps':
        step = []
        for i in (0, 1):
            a, b = indices[i], indices[i + 1]
            ca, cb = cosines[i], cosines[i + 1]
            u, v = (b * ca, a * cb) if pol == 'p' else (a * ca, b * cb)
            step.append((u - v) / (u + v))
        r[pol] = (step[0] + step[1] * phase) / (1 + step[0] * step[1] * phase)
    ratio = r['p'] / r['s']
    eps = np.sin(angle)**2 * (1 + np.tan(angle)**2
                              * ((1 - ratio) / (1 + ratio))**2)
    return np.sqrt(eps)


angle = np.radians(70)
bare = pseudo_index(N_cut(3.0), 0.0, 1.46, 3.0, angle)
assert abs(bare - N_cut(3.0)) < 1e-9
oxide = pseudo_index(N_cut(3.0), 2.0, 1.46, 3.0, angle) - bare

print(f"inputs: A = {A}, B = {B} eV, C = {C} eV^2, Eg = {Eg} eV, n_inf = {n_inf}")
print(f"E0 = {E0:.3f} eV, Q = {Q:.3f} eV")
print(f"B0 = {B0:.4f} eV, C0 = {C0:.4f} eV^2")
print(f"residue R = {R.real:.4f} + {R.imag:.4f} i eV")
print(f"decay time hbar/Q = {hbar_fs / Q:.4f} fs")
print(f"peak k = {peak_k:.4f} at {peak_E:.4f} eV")
print(f"k(3 eV) = {k_fb(3.0):.4f}, k(-3 eV) = {k_fb(-3.0):.4f}")
print(f"n(3 eV) = {n_fb(3.0):.4f}, n(-3 eV) = {n_fb(-3.0):.4f}")
print(f"k(0) of the uncut formula = {k_fb(0.0):.4f}")
for E in (10.0, 100.0, 1000.0):
    print(f"k({E:.0f} eV) = {k_fb(E):.4f}, "
          f"absorption depth = {hbar_c / (2 * E * k_fb(E)):.4f} nm")
print(f"growth of KK n(3 eV), cutoff 1e4 to 1e5 eV = {growth:.4f}")
print(f"(2A/pi) ln 10 = {2 * A / np.pi * np.log(10):.4f}")
print(f"atomic density (rough) = {atoms * 1e-6:.1e} cm^-3")
for electrons, E_spent in ((4, E_valence), (14, E_all)):
    print(f"{electrons} electrons per atom: plasma energy = "
          f"{np.sqrt(plasma_squared(electrons)):.2f} eV, "
          f"strength spent at {E_spent:.2f} eV")
print("n: published FB / KK partner set equal at 1.5 eV / k cut at valence limit")
for E, n_kk, n_lim in zip(energies, n_partner, n_limited):
    print(f"  {E:.1f} eV: {n_fb(E):.4f} / {n_kk:.4f} / {n_lim:.4f}")
print(f"depth = {depth:.1f} nm, n_inf L/c = {n_inf * depth / hbar_c * hbar_fs:.4f} fs")
print(f"early share, reflected FB, 10 nm = {early:.4f}")
print(f"early share, reflected FB, 0.01 nm = {early_thin:.4f}")
print(f"early share, thin limit formula = {early_limit:.4f}")
print(f"smoothing filter time constant = {filter_time * hbar_fs:.4f} fs")
print(f"early share with filter: FB = {early_filtered:.4f}, "
      f"control = {early_control:.1e}")
print(f"control: strength S = {S} eV, sum integral = {control_sum:.4f} eV^2, "
      f"pi S E0 = {np.pi * S * E0:.4f} eV^2")
print(f"Urbach energy (rough) = {E_urbach * 1e3:.0f} meV, join at {E_join:.4f} eV")
print(f"k at join = {k_fb(E_join):.5f}, tail changes n(2 eV) by {dn_tail:.1e}")
print(f"50 K heating (rough 0.4 meV/K): red shift = {shift * 1e3:.0f} meV")
print(f"heating changes at 2 eV: dn = {dn_heat:.4f}, dk = {dk_heat:.4f}")
print("oxide 2 nm, index 1.46, angle 70 deg, photon energy 3 eV:")
print(f"  apparent dn = {oxide.real:.4f}, apparent dk = {oxide.imag:.4f}")
print("tests ok")
```

It prints:

```
inputs: A = 1.0, B = 7.0 eV, C = 14.5 eV^2, Eg = 1.3 eV, n_inf = 2.0
E0 = 3.500 eV, Q = 1.500 eV
B0 = -1.7267 eV, C0 = 12.6433 eV^2
residue R = -1.7267 + 4.4000 i eV
decay time hbar/Q = 0.4388 fs
peak k = 3.1511 at 4.5227 eV
k(3 eV) = 1.1560, k(-3 eV) = 0.4155
n(3 eV) = 4.9853, n(-3 eV) = 2.4005
k(0) of the uncut formula = 0.1166
k(10 eV) = 1.7009, absorption depth = 5.8007 nm
k(100 eV) = 1.0459, absorption depth = 0.9434 nm
k(1000 eV) = 1.0044, absorption depth = 0.0982 nm
growth of KK n(3 eV), cutoff 1e4 to 1e5 eV = 1.4661
(2A/pi) ln 10 = 1.4659
atomic density (rough) = 5.0e+22 cm^-3
4 electrons per atom: plasma energy = 16.61 eV, strength spent at 15.92 eV
14 electrons per atom: plasma energy = 31.07 eV, strength spent at 33.86 eV
n: published FB / KK partner set equal at 1.5 eV / k cut at valence limit
  1.5 eV: 3.6085 / 3.6085 / 3.6877
  3.0 eV: 4.9853 / 4.6958 / 4.7644
  4.5 eV: 3.4995 / 3.0063 / 3.0564
depth = 10.0 nm, n_inf L/c = 0.0667 fs
early share, reflected FB, 10 nm = 0.1041
early share, reflected FB, 0.01 nm = 0.1477
early share, thin limit formula = 0.1476
smoothing filter time constant = 0.0329 fs
early share with filter: FB = 0.0426, control = 7.7e-11
control: strength S = 1.7 eV, sum integral = 18.6924 eV^2, pi S E0 = 18.6925 eV^2
Urbach energy (rough) = 50 meV, join at 1.4033 eV
k at join = 0.00160, tail changes n(2 eV) by -9.4e-06
50 K heating (rough 0.4 meV/K): red shift = 20 meV
heating changes at 2 eV: dn = 0.0196, dk = 0.0079
oxide 2 nm, index 1.46, angle 70 deg, photon energy 3 eV:
  apparent dn = -0.2081, apparent dk = 0.3313
tests ok
```
